Does saturation velocity limit individual electrons? Fractions from a displaced Maxwellian

**Question**

I am studying electron transport in silicon carbide power devices. At high field the electron velocity levels off at a saturation velocity of roughly 2×10⁷ cm/s. I took this to mean that no electron can go faster: it accelerates, reaches the limit and then travels at that speed along the drift direction. But a course exercise says that the electrons have a "displaced Maxwellian" distribution, and asks what fraction of them move faster than the drift velocity and what fraction move backwards. How can either fraction differ from zero once the velocity has saturated? And if electrons do exceed the saturation velocity, what does it limit?

**Answer**

The velocity that saturates is an average over many electrons. Let x point along the drift, which for electrons is opposite to the electric field. The drift velocity is

v_d = ⟨v_x⟩,

where the brackets denote an average over the electrons at one instant. In a steady, uniform field, the saturation velocity is the nearly constant value that v_d takes over a range of high fields. A curve of v_d against field does not by itself show how widely the individual velocities are spread around the mean.

One conclusion needs no model of the distribution. By definition, ⟨v_x − v_d⟩ = 0. If no electron had v_x > v_d, then v_x − v_d would be zero or negative for every electron, and its average could vanish only if every electron had exactly v_x = v_d. Any spread in v_x therefore requires some electrons to be faster than the drift. How many there are, and whether some go backwards, depends on the distribution.

**The distribution and its assumptions**

Take electrons of effective mass m in a parabolic, isotropic conduction-band valley, dilute enough for Pauli exclusion to be ignored. The displaced Maxwellian assumes that the velocities look thermal to an observer moving with the drift:

f(v) = (2πs²)^(−3/2) exp{−[(v_x − v_d)² + v_y² + v_z²]/(2s²)}

s² = kT_e/m

Here k is Boltzmann's constant and T_e is the electron temperature, which at high field can be far above the lattice temperature T_L. The quantity s is a velocity: it is the standard deviation of each velocity component. The distribution is normalized to one electron.

The answers depend on a single ratio,

a = v_d/s.

I use φ(t) = exp(−t²/2)/√(2π) for the standard normal density and Φ(t) for its integral from −∞ to t. The complementary error function is related to it by Φ(−t) = ½ erfc(t/√2).

**Velocity component: faster than the drift, or backwards**

Integrating f over v_y and v_z leaves a normalized Gaussian in v_x with mean v_d and standard deviation s. Put v_x = v_d + st. The condition v_x > v_d becomes t > 0, so

P(v_x > v_d) = ∫₀^∞ φ(t) dt = 1/2.

This holds for every T_e, because the assumed distribution is symmetric about its mean. It is not a general law: a skewed distribution can give another value.

An electron moves backwards when v_x < 0, that is, when t < −a:

P(v_x < 0) = Φ(−a) = ½ erfc(a/√2).

Two limits show what this means. For hot electrons with a ≪ 1, φ is nearly constant between 0 and a, so

Φ(−a) = ½ − ∫₀^a φ(t) dt ≈ ½ − a/√(2π).

Nearly half the electrons then move backwards, and the drift is a small imbalance in a large random motion. For a ≫ 1, write t = a + y in the upper tail, which equals the lower tail by symmetry:

Φ(−a) = φ(a) ∫₀^∞ exp(−ay − y²/2) dy ≈ φ(a)/a.

The integral was approximated by 1/a because exp(−ay) has decayed before y²/2 matters. Backward motion becomes rare, but half the electrons still have v_x > v_d, by an ever smaller margin relative to v_d.

**Total speed: a different question**

"Faster than the drift velocity" can also mean |v| > v_d. An electron moving sideways or backwards can satisfy this condition, so the fraction is larger.

Let μ be the cosine of the angle between v and the drift. With v = |v|, the exponent in f contains v² + v_d² − 2vv_dμ, and the volume element is 2πv² dv dμ. The integral over direction is

∫₋₁¹ exp(vv_dμ/s²) dμ = (s²/vv_d)[exp(vv_d/s²) − exp(−vv_d/s²)].

Multiply by 2πv²(2πs²)^(−3/2) and by exp[−(v² + v_d²)/(2s²)], then complete the squares. In terms of u = v/s, the probability density of speed is

g(u) = u/(a√(2π)) · [exp(−(u − a)²/2) − exp(−(u + a)²/2)].

The slow fraction is the integral from u = 0 to u = a. Call the integrals of the two terms, without the common factor 1/(a√(2π)), I₁ and I₂. In the first, put w = u − a:

I₁ = ∫₋ₐ⁰ (w + a) exp(−w²/2) dw
= −1 + exp(−a²/2) + a√(2π)[Φ(a) − ½].

In the second, put w = u + a:

I₂ = ∫ₐ^(2a) (w − a) exp(−w²/2) dw
= exp(−a²/2) − exp(−2a²) − a√(2π)[Φ(2a) − Φ(a)].

On subtraction, the terms exp(−a²/2) and Φ(a) cancel:

I₁ − I₂ = −1 + exp(−2a²) + a√(2π)[Φ(2a) − ½].

Dividing by a√(2π) gives the fraction with |v| < v_d. Subtracting that from one, and using 1 − Φ(2a) = ½ erfc(√2 a), gives

P(|v| > v_d) = ½ + ½ erfc(√2 a) + [1 − exp(−2a²)]/(a√(2π)).

For a → 0 the last term vanishes and the second tends to ½, so the fraction tends to one: almost any thermal speed exceeds a tiny drift. For a → ∞ the last two terms vanish and the fraction tends to ½, because sideways motion then hardly changes the speed.

Numerical integration of the three-dimensional distribution at a = 0.2, 0.6821 and 2 reproduced all three fractions to within 10⁻⁶.

**How hot are the electrons?**

To obtain numbers we need T_e. Since ⟨v²⟩ = v_d² + 3s², the mean kinetic energy is

W = ½m⟨v²⟩ = ½mv_d² + (3/2)kT_e.

A field of magnitude F delivers average power qFv_d to each electron, where q is the elementary charge. In the steady state the lattice removes energy at the same rate. Define an energy relaxation time τ_E by writing this loss as the excess energy divided by τ_E:

qFv_d = [W − (3/2)kT_L]/τ_E.

Take round values in the regime of 4H-SiC: m = 0.40 m₀, with m₀ the free-electron mass, v_d = 2.0×10⁷ cm/s, F = 0.30 MV/cm, τ_E = 0.050 ps and T_L = 300 K. Then

qFv_dτ_E = 0.300 eV
W = 0.0388 + 0.300 = 0.339 eV
½mv_d² = 0.0455 eV
kT_e = (0.339 − 0.0455)/1.5 = 0.196 eV.

This corresponds to T_e ≈ 2270 K. It describes the spread of electron velocities; the crystal remains at 300 K. The spread is s = 2.93×10⁷ cm/s, larger than the drift itself, and

a = 2.00/2.93 = 0.682.

The fractions are therefore:

- v_x > v_d: 50%
- v_x < 0: 24.8%
- |v| > v_d: 94%

About one electron in four is moving against the drift at any instant. To see how a large forward current survives this, separate the mean velocity into two opposing flows per electron. With v_x = v_d + st, and using ∫₋ₐ^∞ tφ(t) dt = φ(a),

J₊ = ∫₋ₐ^∞ (v_d + st)φ(t) dt = sφ(a) + v_dΦ(a)

J₋ = −∫₋∞^(−a) (v_d + st)φ(t) dt = sφ(a) − v_dΦ(−a).

Their difference is v_d[Φ(a) + Φ(−a)] = v_d. Here the flows are 2.43×10⁷ and 0.43×10⁷ cm/s, and the difference is the required 2.00×10⁷ cm/s. The backward electrons are not nearly at rest: their mean backward velocity is 0.432×10⁷/0.248 ≈ 1.7×10⁷ cm/s.

Strong heating is not essential to the argument. If the electrons had the same drift but only the lattice temperature, a would be 1.88. Half would still have v_x > v_d, and 3.0% would move backwards.

**Why the mean levels off**

Between collisions an electron obeys m dv_x/dt = qF. Nothing in this equation changes when v_x passes v_d. The plateau comes from a balance between acceleration and scattering.

For an estimate, suppose that collisions occur at an average rate 1/τ, that each randomizes the direction of motion, and that each transfers one phonon energy ħω to the lattice. Balances of momentum and energy give

qF ≈ mv_d/τ
qFv_d ≈ ħω/τ.

Dividing the second by the first gives v_d ≈ ħω/(mv_d), and hence

v_d ≈ √(ħω/m).

Both field and collision time have cancelled. The first balance shows what must happen when F rises at fixed v_d: 1/τ must rise in proportion. Hotter electrons can provide this because they have more final states to scatter into. The estimate ignores phonon absorption and replaces an average of a product, rate times velocity, by a product of averages. It should not be read as a precise formula. For ħω = 0.10 eV and m = 0.40 m₀, it gives 2.10×10⁷ cm/s.

**A check that does not assume the Maxwellian**

I also followed simulated electrons that accelerate freely and scatter at random into all directions. With ε the kinetic energy and N the thermal phonon number at 300 K, the collision rates were

emission: Γ₀(N + 1)√(ε/ħω − 1), for ε > ħω
absorption: Γ₀N√(ε/ħω + 1).

The mass and phonon energy were those just used, and Γ₀ = 4.0×10¹³ s⁻¹ was chosen to give energies similar to the example. No velocity limit and no steady-state distribution were put in.

When the field was doubled from 0.3 to 0.6 MV/cm, the drift rose only from 1.71×10⁷ to 1.81×10⁷ cm/s, about 6%. The mean energy tripled, from 0.349 to 1.068 eV. The backward fraction rose from 28.7% to 36.0%. Thus the mean was nearly saturated while the individual velocities spread further apart. The estimate √(ħω/m) is about 20% above the simulated drift at the lower field.

A displaced Maxwellian given the same drift and mean energy predicts backward fractions of 28.7% and 37.1%, so its error is at most about one percentage point in these two cases. The fractions with v_x > v_d were 51.8% and 51.6% instead of 50%, a sign that the simulated distribution is slightly skewed. This agreement was tested only for isotropic scattering and need not carry over to other scattering laws.

Power given to phonons exceeded the computed field power by 1.0% and 1.5%, inside the 3% allowed for the test. Most of the excess comes from the finite time step Δt = 0.2 fs. An electron that starts a step with velocity v_x gains the energy qFΔt(v_x + qFΔt/2m), but the computed field power uses v_x alone. The omitted term is 0.8% of the drift at the lower field and 1.5% at the higher one. The finite step also makes the quoted drift velocities too low by roughly one to two percent. With exact free flights between collisions they are 1.74×10⁷ and 1.84×10⁷ cm/s, still a rise of about 6%; the mean energy at the lower field becomes 0.354 eV and the backward fractions about 28.5% and 35.9%. The last digit quoted for the simulation is therefore uncertain. The relaxation time inferred from the energy balance was 0.060 ps at the lower field and 0.095 ps at the higher one, so τ_E should not be assumed constant when the field changes.

**What the saturation velocity does govern**

It governs the mean current. For electron density n, the magnitude of the drift current density is qnv_d, however broad the distribution is. It also governs travel over distances long enough for many collisions.

An electron moving backwards now does not keep doing so for long: the field slows it and turns it around, unless a collision redirects it first. Divide its path into M segments, each long enough for the velocity to lose its memory. The mean displacement grows as M, but the standard deviation of a sum of independent displacements grows as √M. The relative spread therefore falls as 1/√M.

In the simulation at 0.3 MV/cm, the mean displacement during 0.50 ps was 85.6 nm, with a standard deviation of 21.7 nm. None of the simulated electrons had a net backward displacement over that time, although 28.7% were moving backwards at a typical instant. If the same uniform conditions continued for 10 μm, the transit time would be about 10 μm/(1.71×10⁷ cm/s) = 58 ps. Scaling the spread by the square root of distance gives roughly 0.23 μm, or 2% of the length. For such a transit, v_d is a good measure of almost every electron's average velocity, though not of its instantaneous velocity.

This use of v_d requires a steady state. In the example, electrons drift about v_dτ_E = 10 nm during one energy relaxation time. Over comparable distances after a sudden rise in field, they have not yet reached their final energy or scattering rate, and the steady saturation velocity need not describe even their mean.

**How far can the numbers be trusted for 4H-SiC?**

The inputs are rough typical values, and the simulation is not a prediction for the material. The result is most sensitive to τ_E and to the drift itself. Holding drift and field fixed, τ_E = 0.025 ps gives a backward fraction of 16.5%, while 0.100 ps gives 31.6%. The value 2×10⁷ cm/s is the one usually quoted for transport perpendicular to the c axis; vertical devices conduct along c, where the saturated drift may be lower. At fixed field and τ_E, drifts of 1.4×10⁷ and 1.0×10⁷ cm/s give 29.3% and 33.1%. The effective mass depends on direction: at fixed drift and T_e, masses of 0.30 and 0.60 m₀ give 27.7% and 20.2%. Warming the lattice to 450 K changes the result only to 25.4% if drift, field and τ_E are held fixed; in a real device they would change as well.

Real bands also cease to be parabolic at these energies. A common correction is ε(1 + αε) = p²/(2m), where p is crystal momentum measured from the valley minimum. I took α = 0.3 eV⁻¹, displaced the distribution in momentum, and adjusted the displacement to keep the same drift at the same T_e. The backward fraction fell from 24.8% to 20.9%, and the fraction with v_x > v_d rose from 50% to 53.9%. These values depend on how the distribution is generalized. At fixed T_e this band holds a mean energy of 0.39 eV, more than the 0.339 eV of the energy balance. The alternative form exp[−(ε − v_d p_x)/kT_e] gives 21.8% and 52.9% at the same T_e, and 20.0% and 52.7% at the same mean energy, so the figures are good to about one percentage point. The exact half is lost in every case, but the conclusion is not.

This band also shows where a single-electron limit can come from. Differentiating the relation gives the group velocity

dε/dp = p/[m(1 + 2αε)].

At large energy αε² ≈ p²/(2m), so p ≈ ε√(2mα), and the velocity approaches

v_max = 1/√(2αm) = 8.6×10⁷ cm/s.

That is about four times the drift velocity. It is a rough indication, since this band formula fails far above the valley minimum. The real limit within a band is the largest group velocity of that band, a property of the band structure and not of the balance that sets v_d.

Higher conduction bands, which electrons of these energies can enter, are left out altogether. Two other neglected effects, Pauli exclusion and impact ionization, can be estimated. At 10¹⁶ electrons per cm³, shared among three valleys, the most occupied state has a probability of about 2.5×10⁻⁵ of being filled, so Pauli exclusion can be ignored. The field is 0.12 of a rough breakdown field of 2.5 MV/cm. The parabolic model puts about 10⁻⁶ of the electrons above a kinetic energy of 3.3 eV, roughly the band gap. This suggests little impact ionization at 0.30 MV/cm, but such a remote tail is sensitive to the model and should not be used to calculate an ionization rate. The estimate does not carry over to the simulation at 0.6 MV/cm, where the same parabolic model puts a few percent of the electrons above 3.3 eV. With ionization and higher bands left out, that run illustrates how the mean can level off while the spread grows; it does not describe SiC at that field.

So your exercise is consistent with saturation. With these inputs, the plateau at 2×10⁷ cm/s coexists with half the electrons exceeding it along the drift and about a quarter going the other way. The numerical output below gives the values to more digits.

Computed values

```
WORKED EXAMPLE (rough 4H-SiC regime)
effective mass: 0.40 m0
drift velocity vd: 2.00e+07 cm/s
field: 0.30 MV/cm; lattice: 300 K
energy relaxation time: 0.050 ps
lattice thermal energy 1.5 k TL: 0.0388 eV
energy gained, q F vd tau: 0.3000 eV
drift energy m vd^2/2: 0.0455 eV
k Te: 0.1955 eV; Te: 2269 K
thermal spread s: 2.932e+07 cm/s; a = vd/s: 0.6821
fraction vx > vd (grid integral): 0.501
fraction moving backwards: 0.2476
fraction with speed |v| > vd: 0.9405
forward flow per electron: 2.432e+07 cm/s
backward flow per electron: 4.318e+06 cm/s
electrons at lattice temperature: a = 1.876
  their backward fraction: 0.0303
MONTE CARLO (model, no assumed distribution)
phonon energy: 0.10 eV; rate scale: 4.0e+13 1/s
estimate sqrt(phonon energy/m): 2.10e+07 cm/s
field 0.3 MV/cm: drift 1.71e+07 cm/s
  mean energy: 0.349 eV; tau_E: 0.060 ps
  backwards: 0.287; displaced Maxwellian: 0.287
  vx > drift: 0.518; displaced Maxwellian: 0.5
  |v| > drift: 0.963; displaced Maxwellian: 0.963
  phonon power / field power: 1.010
field 0.6 MV/cm: drift 1.81e+07 cm/s
  mean energy: 1.068 eV; tau_E: 0.095 ps
  backwards: 0.360; displaced Maxwellian: 0.371
  vx > drift: 0.516; displaced Maxwellian: 0.5
  |v| > drift: 0.991; displaced Maxwellian: 0.991
  phonon power / field power: 1.015
lower field, window: 0.50 ps
  mean path: 85.6 nm; its spread: 21.7 nm
  fraction with net backward path: 0.0000
NEGLECTED EFFECTS (worked example)
non-parabolicity alpha: 0.3 1/eV
  backwards: 0.209; vx > vd: 0.539
  Kane-band velocity limit: 8.6e+07 cm/s
backwards for mass 0.30 m0: 0.277; 0.60 m0: 0.202
backwards for tau_E 0.025 ps: 0.165; 0.100 ps: 0.316
backwards for lattice at 450 K: 0.254
peak state occupancy at 1e+16 cm^-3: 2.5e-05
fraction above gap energy 3.3 eV: 1.3e-06
field / rough breakdown field 2.5 MV/cm: 0.12
```
